\section*{The reaction and its premises}

A metal monosilicide MSi in contact with a silicon--germanium alloy can take up silicon according to
\begin{equation}
\mathrm{MSi}+\mathrm{Si\,(in\ Si_{1-x}Ge_x)}\longrightarrow \mathrm{MSi_2}.
\end{equation}
Here M is a model metal and $x$ is the atomic fraction of germanium. The germanium stays behind in the alloy. The aim is to find the value of $x$ at which the reaction loses its driving force, first by counting arrangements on ten lattice sites and then for an alloy of any size.

The premises are these.
\begin{itemize}
\item Temperature $T$ and pressure are fixed.
\item MSi and MSi$_2$ are separate, ordered phases without germanium. Each has one arrangement of its atoms. There is enough MSi to take up all the silicon that is removed.
\item Each alloy site holds one Si or one Ge atom. All arrangements with the same atom numbers have the same energy, so all of them are equally probable. A silicon atom that leaves takes its site with it.
\item Apart from the mixing term, the Gibbs energy is linear in the numbers of atoms and formula units. Interface and strain energies are left out.
\end{itemize}

Let $\Delta G^0<0$ be the Gibbs energy of the reaction with pure silicon, per mole of MSi$_2$ formed, and let $\varepsilon=|\Delta G^0|/N_{\mathrm A}$ be its magnitude per formula unit. The driving force $D$ is the Gibbs energy before a step minus the Gibbs energy after it. A positive $D$ therefore favours the disilicide.

The numbers below are for $T=900$ K and an assumed $|\Delta G^0|=2$ kJ/mol. They describe this model.

\section*{Ten sites, one germanium atom}

The starting alloy is $\mathrm{Si}_{0.9}\mathrm{Ge}_{0.1}$. With $g$ germanium atoms on $n$ sites, $x=g/n=1/10$ requires $n=10g$. The smallest crystal of this composition has ten sites and one germanium atom.

\textbf{Predict.} In how many ways can this crystal be arranged? How many ways are left after one silicon atom has gone into the silicide?

The germanium atom can sit on any of 10 sites before the step and on any of 9 sites after it. Boltzmann's formula gives each state the mixing term $-k_{\mathrm B}T\ln W$, where $W$ is the number of arrangements. The reaction itself lowers the Gibbs energy by $\varepsilon$, so
\begin{equation}
D=\varepsilon-k_{\mathrm B}T\ln 10+k_{\mathrm B}T\ln 9
=\varepsilon+k_{\mathrm B}T\ln\frac{9}{10}.
\end{equation}

The fraction $9/10$ is the silicon fraction $1-x$ of the crystal before the step. Per mole, with $R=N_{\mathrm A}k_{\mathrm B}$,
\begin{equation}
N_{\mathrm A}D=|\Delta G^0|+RT\ln(1-x).
\end{equation}
For the chosen numbers this is 1.21 kJ/mol. The step is downhill, but the loss of arrangements has cost 0.788 kJ/mol of the original 2 kJ/mol.

\textbf{Predict.} How small could $|\Delta G^0|$ be before this first step ceased to be downhill?

Setting $D=0$ gives $|\Delta G^0|=RT\ln(10/9)$, which is the same 0.788 kJ/mol. At that value the ten-site crystal sits at its germanium limit.

\section*{More germanium on the same ten sites}

Now place $g$ germanium atoms on $n$ sites, with $g<n$ so that there is silicon to remove. The number of arrangements is
\begin{equation}
W(n,g)=\binom{n}{g}=\frac{n!}{g!\,(n-g)!}.
\end{equation}

\textbf{Predict.} With several germanium atoms, does the ratio of the counts after and before the step still equal $1-x$?

Write out the factorials:
\begin{equation}
\frac{W(n-1,g)}{W(n,g)}
=\frac{(n-1)!}{g!\,(n-1-g)!}\;\frac{g!\,(n-g)!}{n!}
=\frac{n-g}{n}=1-x .
\end{equation}
It does, for each $n$ and $g$ in the stated range. No large-number approximation has entered. The composition $x=g/n$ is that of the crystal before the silicon atom leaves. The driving force is thus
\begin{equation}
N_{\mathrm A}D=|\Delta G^0|+RT\ln(1-x),\qquad x=\frac{g}{n}.
\end{equation}

It falls as $x$ rises, because the logarithm becomes more negative. Setting it to zero gives $\ln(1-x^*)=-|\Delta G^0|/(RT)$, and therefore
\begin{equation}
x^*=1-\exp\!\left(-\frac{|\Delta G^0|}{RT}\right).
\end{equation}
For the model numbers, $x^*=0.235$.

\textbf{Predict.} A ten-site crystal can have $x=0$, $1/10$, $2/10$, $3/10$ and so on. Which is the first of these compositions at which the disilicide does not form?

\begin{center}
\begin{tabular}{cccc}
$g$ & $W(10,g)$ & $W(9,g)$ & $N_{\mathrm A}D$ (kJ/mol)\\ \hline
0 & 1 & 1 & $2$\\
1 & 10 & 9 & $1.21$\\
2 & 45 & 36 & $0.330$\\
3 & 120 & 84 & $-0.669$
\end{tabular}
\end{center}

The sign changes between two and three germanium atoms. The limit $x^*$ lies between $2/10$ and $3/10$, as the closed formula requires.

\section*{Letting the reaction run}

Return to the crystal with one germanium atom. Each silicon atom that leaves raises $x$, because the germanium atom remains on fewer sites.

\textbf{Predict.} The reaction starts downhill at ten sites. Does it consume all nine silicon atoms?

When $n$ sites are left, $10-n$ silicon atoms have reacted and the germanium atom has $n$ possible positions. Relative to the start, the Gibbs energy is
\begin{equation}
G(n)-G(10)=-(10-n)\,\varepsilon-k_{\mathrm B}T\ln\frac{n}{10}.
\end{equation}
The first term rewards reaction. The second is the price of confining the germanium atom. The next step, from $n$ to $n-1$ sites, has the driving force
\begin{equation}
D_n=G(n)-G(n-1)=\varepsilon+k_{\mathrm B}T\ln\!\left(1-\frac1n\right).
\end{equation}

\begin{center}
\begin{tabular}{ccc}
sites $n$ before the step & $x=1/n$ & $N_{\mathrm A}D_n$ (kJ/mol)\\ \hline
10 & 0.100 & $1.21$\\
6 & 0.167 & $0.636$\\
5 & 0.200 & $0.330$\\
4 & 0.250 & $-0.153$\\
3 & 0.333 & $-1.03$
\end{tabular}
\end{center}

The step from five to four sites is downhill, and the step from four to three is uphill. Since $D_n$ decreases as $n$ decreases, $G(n)$ has its minimum at $n=4$. Six silicon atoms have then reacted, and three remain with the germanium atom. The total fall in Gibbs energy, per mole of ten-site crystals, is
\begin{equation}
6\,|\Delta G^0|+RT\ln\frac{4}{10}=5.14\ \mathrm{kJ/mol}.
\end{equation}

The four-site crystal has $x=1/4$, slightly above $x^*$. This agrees with the limit: the last downhill step began at $x=1/5$, below $x^*$, and one atom was enough to carry the small crystal past it.

\section*{Comparison with the general statement}

For a large alloy, let $n_{\mathrm{Si}}$ and $n_{\mathrm{Ge}}$ be amounts in moles, with $n_{\mathrm t}=n_{\mathrm{Si}}+n_{\mathrm{Ge}}$. Stirling's formula turns the leading part of $-k_{\mathrm B}T\ln W$ into the ideal mixing energy
\begin{equation}
G_{\mathrm{mix}}=RT\left[n_{\mathrm{Si}}\ln\frac{n_{\mathrm{Si}}}{n_{\mathrm t}}
+n_{\mathrm{Ge}}\ln\frac{n_{\mathrm{Ge}}}{n_{\mathrm t}}\right].
\end{equation}

\textbf{Predict.} Removing one atom now becomes a derivative with respect to $n_{\mathrm{Si}}$ at fixed $n_{\mathrm{Ge}}$. Which terms survive?

Differentiation gives
\begin{equation}
\frac{1}{RT}\frac{\partial G_{\mathrm{mix}}}{\partial n_{\mathrm{Si}}}
=\ln\frac{n_{\mathrm{Si}}}{n_{\mathrm t}}+1-\frac{n_{\mathrm{Si}}}{n_{\mathrm t}}-\frac{n_{\mathrm{Ge}}}{n_{\mathrm t}}
=\ln(1-x).
\end{equation}
The last three terms before the final equality cancel. The chemical potential of silicon in the alloy is therefore $\mu_{\mathrm{Si}}=\mu^0_{\mathrm{Si}}+RT\ln(1-x)$, where $\mu^0_{\mathrm{Si}}$ belongs to pure silicon. The driving force per mole is again $|\Delta G^0|+RT\ln(1-x)$, with the same limit $x^*$.

The agreement concerns the step, not the total mixing entropy. For ten sites and one germanium atom, counting gives $\ln 10=2.30$ in units of $k_{\mathrm B}$. The large-alloy expression, evaluated for the same atom numbers, gives 3.25. Yet the exact one-atom difference of the first and the derivative of the second are both $-\ln(1-x)=0.105$.

\textbf{Predict.} If a large alloy starts at $x_0=1/10$ and stays uniform, what fraction of its sites is left when the reaction stops?

Let $u$ be that fraction. Germanium is conserved, so $x_0=u\,x^*$ and
\begin{equation}
u=\frac{x_0}{x^*}=0.426.
\end{equation}
The ten-site crystal kept $4/10$. To connect the two results, take $g$ germanium atoms on $10g$ sites. A step from $n$ sites is downhill when $g/n<x^*$, that is, when $n>g/x^*$. Downhill steps therefore end at the largest integer $n_{\mathrm f}$ that does not exceed $g/x^*$. Dividing by $10g$ gives
\begin{equation}
u-\frac{1}{10g}<\frac{n_{\mathrm f}}{10g}\le u .
\end{equation}
For ten germanium atoms on a hundred sites the remaining fraction is 0.420. As $g$ grows, the two bounds close on the large-alloy value. The size of the crystal affects where the last whole-atom step lands, while the condition for each step stays the same.

\section*{A last prediction}

\textbf{Predict.} If $|\Delta G^0|$ is doubled at the same temperature, does the germanium limit double?

Doubling the exponent squares the silicon fraction at the limit:
\begin{equation}
x^*_{\mathrm{new}}=1-(1-x^*)^2=2x^*-(x^*)^2 .
\end{equation}
The model value rises from 0.235 to 0.414. It falls short of double by $(x^*)^2$, because it is the silicon fraction $1-x^*$, and not the germanium fraction, that depends exponentially on the reaction energy.